# Why polarization reversal need not reverse weak magnetization in uniform BiFeO3

**Question.** In BiFeO$_3$ the Fe spins form a nearly antiparallel pattern. If the pattern is uniform, a small canting can leave a net magnetization. The crystal is also strongly polar. When an electric field reverses the polarization, what happens to this weak magnetization, and which distortion of the crystal decides it?

## The two distortions and the two spin vectors

Start from the cubic perovskite with edge $a$. Each Fe has six Fe neighbours, with one oxygen midway to each. Two distortions matter.

The polar distortion is described by $\mathbf u$, the shift of every Fe against its oxygen cage. It is the same in every cell. The Bi ions also move, and their displacement reverses together with $\mathbf u$.

The second distortion is a rotation of the oxygen octahedra, with opposite sense on neighbouring Fe sites. Call the two kinds of site A and B. An oxygen at $\mathbf h$ from an A site moves by $\mathbf w\times\mathbf h$; around a B site the rotation vector is $-\mathbf w$. The length of $\mathbf w$ is the tangent of the rotation angle. In the rhombohedral phase $\mathbf u$ and $\mathbf w$ both lie along a $\langle111\rangle$ axis, but they are different quantities: $\mathbf u$ is a polar vector and $\mathbf w$ an axial one.

Let $\mathbf a$ and $\mathbf b$ be the unit spin directions on A and B, uniform within each sublattice, and define

$$\mathbf L=\tfrac12(\mathbf a-\mathbf b),\qquad \mathbf M=\tfrac12(\mathbf a+\mathbf b).$$

$\mathbf L$ is the antiferromagnetic vector. $\mathbf M$ measures the canting, and the magnetization is opposite to it because the electron's moment opposes its spin.

## What symmetry decides

Let $E(\mathbf M,\mathbf L;\mathbf u,\mathbf w)$ be the energy of a uniform state without applied fields. Three operations of the cubic parent crystal and of time relate different states.

**Inversion through an Fe site** reverses $\mathbf u$. It keeps both sublattices in place and leaves spins unchanged, since spins are axial. It also leaves $\mathbf w$ unchanged: the oxygen at $\mathbf h$ moves to $-\mathbf h$ and its displacement becomes $-\mathbf w\times\mathbf h=\mathbf w\times(-\mathbf h)$, which is the same rotation. Therefore

$$E(\mathbf M,\mathbf L;-\mathbf u,\mathbf w)=E(\mathbf M,\mathbf L;\mathbf u,\mathbf w).$$

**Translation by one edge** exchanges A and B. It reverses $\mathbf L$ and $\mathbf w$ and keeps $\mathbf M$ and $\mathbf u$. **Time reversal** reverses both $\mathbf M$ and $\mathbf L$. The two together give

$$E(\mathbf M,\mathbf L;\mathbf u,-\mathbf w)=E(\mathbf M,-\mathbf L;\mathbf u,\mathbf w)=E(-\mathbf M,\mathbf L;\mathbf u,\mathbf w).$$

Now hold $\mathbf L$ fixed and let $\mathbf M$ minimize the energy. The first relation says that the minimizing $\mathbf M$ is the same for $\mathbf u$ and $-\mathbf u$. The second says that it changes sign with $\mathbf w$. No expansion in the size of the distortions was used.

The lowest coupling of this kind is $\mathbf w\cdot(\mathbf L\times\mathbf M)$. It survives translation because $\mathbf w$ and $\mathbf L$ both change sign. The analogous term $\mathbf u\cdot(\mathbf L\times\mathbf M)$ is reversed by inversion and is forbidden.

## What happens on the bonds

It would be wrong to conclude that polar displacements create no Dzyaloshinskii–Moriya (DM) interaction. They do, bond by bond. Write the energy for unit spins as

$$E=\sum_{\langle ij\rangle}\left[J\,\mathbf S_i\cdot\mathbf S_j+\mathbf D_{ij}\cdot(\mathbf S_i\times\mathbf S_j)\right],\qquad J>0.$$

Consider one Fe–O–Fe bond with unit vector $\mathbf m$ from $i$ to $j$. With the oxygen at the midpoint, inversion there exchanges $i$ and $j$ and reverses $\mathbf S_i\times\mathbf S_j$, so $\mathbf D_{ij}=0$. If the oxygen is displaced sideways by $\boldsymbol\delta$, the plane of the three atoms is still a mirror. A mirror preserves the normal component of an axial vector and reverses the others, so $\mathbf D_{ij}$ is normal to the plane. A displacement along the bond leaves every plane through the bond a mirror and gives nothing. To first order, for an axially symmetric bond,

$$\mathbf D_{ij}=\kappa\,\mathbf m\times\boldsymbol\delta .$$

The constant $\kappa$ contains the spin–orbit coupling.

Add the six bonds of an A site. They point along $s\mathbf m$, where $\mathbf m$ runs over the three cubic axes and $s=\pm1$. Relative to the two Fe ions the oxygen displacement is

$$\boldsymbol\delta=-\mathbf u+\mathbf w\times\left(s\mathbf m\,\tfrac a2\right).$$

The polar part of the bond vector is $-\kappa s\,\mathbf m\times\mathbf u$. It has opposite signs on opposite bonds and its sum vanishes. In the rotation part $s$ appears twice, and $s^2=1$:

$$\kappa\tfrac a2\,\mathbf m\times(\mathbf w\times\mathbf m)=\kappa\tfrac a2\left[\mathbf w-\mathbf m(\mathbf m\cdot\mathbf w)\right].$$

Each axis contributes twice. Since $\sum_{\mathbf m}\mathbf m(\mathbf m\cdot\mathbf w)=\mathbf w$,

$$\mathbf D\equiv\sum_j\mathbf D_{Aj}=\kappa a(3\mathbf w-\mathbf w)=2\kappa a\,\mathbf w .$$

This summed vector is the one that cants a uniform antiferromagnet. In the full crystal the other oxygens and higher orders alter its size, but the symmetry relations above still hold.

## From the DM vector to the canting

A cell with two Fe ions contains six bonds, so its energy is

$$E=6J\,\mathbf a\cdot\mathbf b+\mathbf D\cdot(\mathbf a\times\mathbf b).$$

Insert $\mathbf a=\mathbf L+\mathbf M$ and $\mathbf b=\mathbf M-\mathbf L$. Unit length of both spins requires $\mathbf L\cdot\mathbf M=0$ and $L^2+M^2=1$. Hence

$$\mathbf a\cdot\mathbf b=M^2-L^2=2M^2-1,\qquad \mathbf a\times\mathbf b=\mathbf L\times\mathbf M-\mathbf M\times\mathbf L=2\,\mathbf L\times\mathbf M .$$

With $\mathbf D\cdot(\mathbf L\times\mathbf M)=\mathbf M\cdot(\mathbf D\times\mathbf L)$ the energy becomes

$$E=-6J+12JM^2+2\mathbf M\cdot(\mathbf D\times\mathbf L).$$

For small canting $L\approx1$. Setting the derivative with respect to $\mathbf M$ to zero gives $24J\mathbf M+2\mathbf D\times\mathbf L=0$, or

$$\mathbf M=-\frac{\mathbf D\times\mathbf L}{12J}.$$

The result is perpendicular to $\mathbf L$, as required. It vanishes when $\mathbf L$ is parallel to $\mathbf D$, so a weak moment from this coupling needs $\mathbf L$ to lie off the rotation axis.

For $\mathbf L$ perpendicular to $\mathbf D$ the bilinear energy can be minimized without the small-angle step. Take $\mathbf e_1\times\mathbf e_2=\mathbf n$, $\mathbf D=D\mathbf n$ and

$$\mathbf a=\cos\theta\,\mathbf e_1+\sin\theta\,\mathbf e_2,\qquad \mathbf b=-\cos\theta\,\mathbf e_1+\sin\theta\,\mathbf e_2 .$$

Then $\mathbf a\cdot\mathbf b=-\cos2\theta$ and $\mathbf a\times\mathbf b=\sin2\theta\,\mathbf n$, so

$$E(\theta)=-6J\cos2\theta+D\sin2\theta,\qquad \tan2\theta=-\frac{D}{6J}.$$

## Where the polar part acts

The bond vectors due to $\mathbf u$ cancel because a uniform state weights opposite bonds equally. A spiral does not. Let $\eta_i=+1$ on A and $-1$ on B, and

$$\mathbf S_i=\eta_i\left[\cos(\mathbf q\cdot\mathbf r_i)\,\mathbf f_1+\sin(\mathbf q\cdot\mathbf r_i)\,\mathbf f_2\right],\qquad \mathbf f_3=\mathbf f_1\times\mathbf f_2 .$$

For the neighbour at $+a\mathbf m$ the product $\eta_i\eta_j=-1$ gives $\mathbf S_i\times\mathbf S_j=-\sin(a\,\mathbf q\cdot\mathbf m)\,\mathbf f_3$. The rotation part of $\mathbf D_{ij}$ carries a factor $\eta_i$ and averages to zero over the sites. The polar part leaves, per Fe,

$$\kappa\sum_{\mathbf m}\sin(a\,\mathbf q\cdot\mathbf m)\,(\mathbf m\times\mathbf u)\cdot\mathbf f_3\approx\kappa a\,(\mathbf q\times\mathbf u)\cdot\mathbf f_3 .$$

The two distortions thus have separate tasks at this order: rotations cant the uniform state, and polar shifts favour a spiral, the cycloid.

The exchange cost is $-J\sum_{\mathbf m}\cos(a\,\mathbf q\cdot\mathbf m)\approx-3J+\tfrac12Ja^2q^2$. With $\mathbf q\perp\mathbf u$, the favourable sense of turning and $d=|\kappa|u$, the terms that depend on $q$ are $\tfrac12Ja^2q^2-daq$. Their minimum is at $q=d/(Ja)$, which means a period $2\pi aJ/d$.

Anisotropy can protect the uniform state. Let $\phi(x)$ be the angle of $\mathbf L$ from its easy direction and $K\sin^2\phi$ the anisotropy energy per Fe. A wall in which $\phi$ turns by $\pi$ costs, per row of Fe ions,

$$\int\frac{dx}{a}\left[\tfrac12Ja^2\phi'^2+K\sin^2\phi-da\phi'\right]\ \ge\ \sqrt{2JK}\int_0^\pi\sin\phi\,d\phi-\pi d=2\sqrt{2JK}-\pi d .$$

The inequality is $x^2+y^2\ge2xy$ applied to the first two terms, and the best wall profile reaches equality. The wall cost is positive, and the uniform state stable against such walls, if

$$K>K_c=\frac{\pi^2d^2}{8J}.$$

This bound is for an easy axis and walls in which $\mathbf L$ stays in one plane. If instead $\mathbf L$ lies in an easy plane normal to $\mathbf u$, it can also tilt out of that plane. Let $\psi$ and $\beta$ be small turns within and out of the plane, varying along the in-plane direction perpendicular to $\mathbf L$, and let $K\beta^2$ be the cost of the tilt. Up to a total derivative, and with the favourable sense of turning, the energy per Fe is

$$\tfrac12Ja^2(\psi'^2+\beta'^2)+K\beta^2-2da\,\beta\psi'=\tfrac12Ja^2\left(\psi'-\frac{2d\beta}{Ja}\right)^2+\tfrac12Ja^2\beta'^2+\left(K-\frac{2d^2}{J}\right)\beta^2 .$$

The uniform easy-plane state therefore needs at least $K>2d^2/J$, which is larger than $K_c$.

## A crystal model in numbers

The following model assumes no DM law. It has Fe $d$ and O $p$ orbitals, Fe spin–orbit coupling of 0.05 eV, and on each Fe an exchange field that splits the $d$ levels by 9 eV along the chosen spin direction. The mean $d$ level lies 0.5 eV below the O $p$ level. The $pd$ hoppings are $-1.3$ eV ($\sigma$) and 0.6 eV ($\pi$) at 0.200 nm and fall as the 3.5th power of distance. The geometry is in the rough range of BiFeO$_3$: $a=0.396$ nm, a rotation of 14° and an Fe shift of 0.015 nm, both along [111]. The energy is the sum of the occupied levels.

Take $\mathbf L$ along $[11\bar2]$. From $E(\theta)$ above, the coefficients follow from energies at $\theta=\pm0.05$ rad and zero:

$$E(\theta)-E(-\theta)=2D\sin2\theta,\qquad E(\theta)+E(-\theta)-2E(0)=12J(1-\cos2\theta).$$

The results are $J=20.9$ meV and $D=0.138$ meV. Refining the reciprocal-space mesh from 4 to 6 points per direction shifts them by $4\times10^{-4}$ and $7\times10^{-6}$ meV.

An isolated Fe–O–Fe bond gives $\kappa=1.01$ meV/nm, so the bond rule predicts

$$2\kappa a\tan14^\circ=0.199\ \text{meV}.$$

The crystal value is about 31% smaller. The estimate leaves out the other oxygens and the finite size of the displacements; their shares were not separated.

The canting angle is

$$\theta\approx-\frac{D}{12J}=-\frac{0.138}{12\times20.9}=-0.55\ \text{mrad}.$$

A separate calculation from the electron states finds the angle at which the torque on the exchange fields, $dE/d\theta$, vanishes. It also gives $-0.551$ mrad.

The Fe spin moment is 4.43 $\mu_B$, so canting contributes $4.43\times0.551\times10^{-3}=2.44\times10^{-3}\,\mu_B$ per Fe. The whole spin part is $2.74\times10^{-3}\,\mu_B$; the difference sits on the oxygens. An orbital part of $0.06\times10^{-3}\,\mu_B$ brings the total to $2.80\times10^{-3}\,\mu_B$. With $\mu_B=e\hbar/2mc$ and one Fe per volume $a^3$, this is 0.42 emu/cm$^3$.

With $\mathbf L$ held fixed, the four structures give:

| $\mathbf u$ | $\mathbf w$ | weak moment ($10^{-3}\mu_B$/Fe) |
|---|---|---|
| $+$ | $+$ | $+2.80$ |
| $-$ | $+$ | $+2.80$ |
| $+$ | $-$ | $-2.80$ |
| $-$ | $-$ | $-2.80$ |

The rule does not depend on $\mathbf u$ and $\mathbf w$ being parallel. For $\mathbf u=(0.012,0.004,-0.007)$ nm and $\mathbf w=(0.10,-0.15,0.20)$ the largest canting coupling is about 0.08 meV on a coarse mesh of 2 points per direction, which suffices for a test of symmetry. Reversing $\mathbf u$ leaves all the couplings unchanged, and reversing $\mathbf w$ reverses them, within $10^{-6}$ meV. Setting either $\mathbf w$ or the spin–orbit coupling to zero reduces them to numerical noise, about $10^{-10}$ meV.

## Two ways to reverse the polarization

First let $\mathbf u$ shrink through zero and grow again in the opposite direction, with $\mathbf w$ fixed. $D$ goes from 0.138 meV to 0.140 meV at $\mathbf u=0$ and back to 0.138 meV. The polar shift lowers $D$ by about 1%, evenly in $\mathbf u$. It lowers $J$ by about 2%, so the canting angle and the weak moment are about 1% larger than at $\mathbf u=0$. The DM vector does not vanish when the polarization does, so the canting keeps its sense if $\mathbf L$ stays put.

Now turn $\mathbf u$ and $\mathbf w$ together by 180° about $[\bar110]$. On a coarser mesh of 2 points per direction, which gives 0.129 meV at the start, the component of $\mathbf D$ along $\mathbf w$ remains positive at 60°, 120° and 180°. Its component along the original [111] ends at $-0.129$ meV. The DM vector has turned over with the octahedra. If $\mathbf L$ stays along the turning axis, $\mathbf M=-(\mathbf D\times\mathbf L)/(12J)$ reverses. If instead $\mathbf L$ reverses during the process, $\mathbf M$ returns to its original direction.

The initial and final polarizations are therefore not enough to predict the magnetization. If $\mathbf L$ ends along its original line, one must know whether $\mathbf w$ and $\mathbf L$ have each reversed: one reversal changes the sign of $\mathbf M$, none or two leave it. If $\mathbf L$ ends along another direction, $\mathbf M$ turns as well, and its new direction follows from $-\mathbf D\times\mathbf L$. If $\mathbf w$ itself passes through zero during switching, symmetry does not say which sign it takes afterwards.

## How far the uniform model reaches

**Field and temperature.** Take a rough polarization of 90 µC/cm$^2$, a relative susceptibility of 50 and a field $F$ of 0.2 MV/cm. The induced change is $\epsilon_0\chi F/P=0.98\%$ (SI form). With $\mathbf u$ proportional to $P$ and $\mathbf w$ fixed, $d\ln D/d\ln u=-0.026$, so $D$ changes by $-0.026\%$. The moment follows $D/J$, and $J$ falls with $u$ more than $D$ does, so this number gives only the order of size of the effect on the moment, not its sign. In a real crystal the field also changes $\mathbf w$ somewhat; that contribution is not included and may be larger.

For spin $S=5/2$, mean-field theory has six neighbours coupled by $J/S^2$. Linear response of a spin, $\langle S\rangle=[S(S+1)/3k_BT]\,(6J/S^2)\langle S\rangle$, gives $k_BT_N=2J(S+1)/S$, or 679 K. This uses the small-angle $J$. The model is not purely bilinear: the energy difference between parallel and antiparallel sublattices gives $J\approx23$ meV and about 750 K, so the estimate is uncertain by about 10%. At 300 K the sublattice order is 0.92 of its full value. In this approximation $D/J$ sets the same angle, so the weak moment falls by the same factor, to about $2.6\times10^{-3}\,\mu_B$.

**Direction of L.** The collinear state has lower energy with $\mathbf L$ along [111] than along $[11\bar2]$, by 6.7 µeV per Fe, a value that finer reciprocal-space meshes leave unchanged. Canting lowers the energy for $\mathbf L$ perpendicular to $\mathbf D$ by only $D^2/(24J)=0.038$ µeV per Fe. Left free, $\mathbf L$ in this model would thus choose [111], where the leading canting term vanishes. The moments above belong to an $\mathbf L$ held in the plane normal to [111], as strain or another anisotropy would have to do.

**Comparison with the real material.** The real ordering temperature is roughly 640 K. The model's mean-field value lies near it, but mean-field theory neglects fluctuations and overestimates the ordering temperature, so the closeness does not show that $J$ is accurate. The model's weak moment is roughly ten times too small: values for uniform BiFeO$_3$ are of the order of a few hundredths of $\mu_B$ per Fe. The model omits Bi orbitals, O–O hopping and correlation beyond the mean field, and it does not show which omission matters most.

The assumption that bulk BiFeO$_3$ breaks is uniformity. It has a cycloid with a period of roughly 60 nm. The single-bond estimate $d=15$ µeV gives 3400 nm and $K_c=0.014$ µeV per Fe. This estimate leaves out the rest of the crystal. The term linear in $q$ in the crystal model gives $d\approx33$ µeV, a period near 1700 nm and $K_c\approx0.06$ µeV per Fe. Since $K_c$ grows as $d^2$, $d$ would have to be about 10 times larger than the crystal value, or about 20 times the single-bond value, for $K_c$ to reach the model's anisotropy of 6.7 µeV per Fe. The model therefore wrongly favours a uniform state. Inserting 60 nm into $d=2\pi aJ/\text{period}$ gives $d\approx0.87$ meV and $K_c\approx44$ µeV per Fe, well above the model's anisotropy. With $\mathbf L$ in the plane normal to [111], the same $d$ requires an easy-plane anisotropy of at least $2d^2/J\approx72$ µeV per Fe.

In a cycloid whose plane contains [111] and $\mathbf q$, write $\mathbf L=\cos\alpha\,\mathbf n+\sin\alpha\,\hat{\mathbf q}$. Then $\mathbf D\times\mathbf L=D\sin\alpha\,\mathbf n\times\hat{\mathbf q}$, which averages to zero over a uniform turn. The net weak moment falls from its full value to zero. The sign rule for polarization reversal therefore applies to samples, such as suitably strained films, in which the cycloid is suppressed and $\mathbf L$ lies off the rotation axis. The calculated values are collected in the numerical output.

## Computed values

```
edge a = 0.396 nm; rotation = 14.0 deg; Fe shift = 0.015 nm
pd sigma, pd pi at 0.2 nm = -1.3, 0.6 eV
d level, exchange splitting, spin-orbit = -0.5, 9.0, 0.05 eV
smallest gap of the model = 3.474 eV
generic u,w: largest canting coupling = 0.0771 meV
same with w = 0: 7.1e-11 meV
same without spin-orbit: 7.1e-11 meV
single-bond kappa = 1.0098 meV/nm
polar test shift 0.002 nm: largest bond D = 1.9397 ueV
sum of these six bond vectors = 3.1e-07 ueV
exchange J per bond = 20.897 meV
DM sum D along [111] = 0.1382 meV
mesh 4 to 6: shift of J = 3.9e-04 meV, of D = 7.0e-06 meV
bond-rule estimate 2 kappa a w = 0.1994 meV
canting angle, zero torque = -0.5512 mrad
canting angle, from D and J = -0.5513 mrad
sublattice Fe spin moment = 4.432 mu_B
P sign +1, w sign +1: weak moment = +2.7963 1e-3 mu_B/Fe
P sign +1, w sign -1: weak moment = -2.7963 1e-3 mu_B/Fe
P sign -1, w sign +1: weak moment = +2.7963 1e-3 mu_B/Fe
P sign -1, w sign -1: weak moment = -2.7963 1e-3 mu_B/Fe
spin part = +2.7354, orbital part = +0.0608 1e-3 mu_B/Fe
weak magnetization size = 0.4176 emu/cm3
path 1, u scale +1.0: D = +0.1382 meV
path 1, u scale +0.5: D = +0.1394 meV
path 1, u scale +0.0: D = +0.1397 meV
path 1, u scale -0.5: D = +0.1394 meV
path 1, u scale -1.0: D = +0.1382 meV
path 2 (mesh 2), 0 deg: D along w = +0.1288, along [111] = +0.1288 meV
path 2 (mesh 2), 60 deg: D along w = +0.1276, along [111] = +0.0605 meV
path 2 (mesh 2), 120 deg: D along w = +0.0999, along [111] = -0.0457 meV
path 2 (mesh 2), 180 deg: D along w = +0.1288, along [111] = -0.1288 meV
mean-field Neel temperature = 679 K
sublattice order left at 300 K = 0.919
rough P = 90.0 uC/cm2, susceptibility = 50.0, field = 0.2 MV/cm
field-induced change of P = 0.984 %
d ln D / d ln u = -0.0261; change of D in field = -0.0257 %
cycloid DM energy d (single-bond estimate) = 15.148 ueV
cycloid period without anisotropy = 3432.4 nm
anisotropy needed for uniform state K_c = 0.01355 ueV/Fe
easy-plane anisotropy from canting = 0.03811 ueV/Fe
collinear anisotropy E([111]) - E([11-2]) = -6.6553 ueV/Fe
wall test at K_c: energy / (pi d) = 1.0e-03
```
